# Residual Depolarising Field in a Short-Circuited Ferroelectric Film: test program

```python
"""Residual depolarising field of a short-circuited ferroelectric film.

Result under test: E = -2*lam*P / (eps0*(d + 2*lam))
E: field in film; P: total polarisation; d: film thickness;
lam: effective screening length, defined by electrode drop = lam*D/eps0;
D = eps0*E + P. Positive direction: left electrode to right electrode.
Internal units: nm and V; polarisation is divided by eps0 (V/nm).
The numerical stack uses a Thomas-Fermi decay length and an electrode
permittivity, and never uses the effective screening length.
"""
import numpy as np
from scipy.constants import epsilon_0, e, hbar, m_e
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq

NM = 1e-9
MV_CM = 10.0  # one V/nm expressed in MV/cm


def field_formula(p, d, lam, v_right=0.0):
    return -(2 * lam * p + v_right) / (d + 2 * lam)


def solve_stack(p, d, decay, eps_e, eps_f=1.0, charge=0.0, v_right=0.0):
    """Finite-volume Poisson solution; returns film field and energy/eps0.

    charge is free charge density/eps0 in V/nm^2. The energy is meaningful
    for v_right = 0, charge = 0 and eps_f = 1 (fixed total polarisation).
    """
    n = 1000
    width = np.repeat([20 * decay / n, d / n, 20 * decay / n], n)
    eps = np.repeat([eps_e, eps_f, eps_e], n)
    pol = np.repeat([0.0, p, 0.0], n)
    free = np.repeat([0.0, charge, 0.0], n)
    screen = np.repeat([eps_e / decay**2, 0.0, eps_e / decay**2], n)
    bulk = np.repeat([0.0, 0.0, v_right], n)
    g = eps / width
    half = 0.5 * width * screen
    node_screen = half[:-1] + half[1:]
    source = 0.5 * width * free + half * bulk
    rhs = pol[:-1] - pol[1:] + source[:-1] + source[1:]
    rhs[-1] += g[-1] * v_right
    bands = np.zeros((3, len(rhs)))
    bands[0, 1:] = -g[1:-1]
    bands[1] = g[:-1] + g[1:] + node_screen
    bands[2, :-1] = -g[1:-1]
    phi = np.concatenate([[0.0], solve_banded((1, 1), bands, rhs), [v_right]])
    field = -np.diff(phi) / width
    energy = 0.5 * np.sum(eps * field**2 * width)
    energy += 0.5 * np.sum(node_screen * phi[1:-1]**2)
    return field[n:2 * n], energy


# Given data and one illustrative realisation of the screening length
d, P, lam = 20.0, 0.25, 0.01
eps_e = 5.0
decay = lam * eps_e
p = P * NM / epsilon_0
E = field_formula(p, d, lam)
D = p + E
sigma = D * epsilon_0 / NM
E_approx = -2 * lam * p / d

# Main result: example and a case where 2*lam is not small against d
film, energy_num = solve_stack(p, d, decay, eps_e)
E_num = film.mean()
assert np.isclose(E_num, E, rtol=2e-4)
assert np.ptp(film) < 1e-6 * abs(E)
thin, _ = solve_stack(p, 1.0, 0.3, 2.0)
thin_formula = field_formula(p, 1.0, 0.15)
assert np.isclose(thin.mean(), thin_formula, rtol=2e-4)
assert abs(thin.mean() / (-2 * 0.15 * p / 1.0) - 1) > 0.1

# Energy at fixed total polarisation, in J/m^2
U = -0.5 * P * E * d
U_num = energy_num * epsilon_0 / NM
assert np.isclose(U_num, U, rtol=5e-4)

# Alternative reading: P is the zero-field part of a linear dielectric film
eps_r = 100.0
E_alt = -2 * lam * p / (d + 2 * lam * eps_r)
alt_num, _ = solve_stack(p, d, decay, eps_e, eps_f=eps_r)
assert np.isclose(alt_num.mean(), E_alt, rtol=2e-4)
p_alt = p + (eps_r - 1) * alt_num.mean()
assert np.isclose(field_formula(p_alt, d, lam), alt_num.mean(), rtol=2e-3)
P_alt = p_alt * epsilon_0 / NM

# Work-function offset
offset = 0.1
E_offset = field_formula(p, d, lam, offset)
offset_num, _ = solve_stack(p, d, decay, eps_e, v_right=offset)
assert np.isclose(offset_num.mean(), E_offset, rtol=2e-4)

# Uniform fixed charge in the linear dielectric film of the alternative reading
density_cm3 = 1e18
charge = e * density_cm3 * 1e6 / epsilon_0 * NM**2
tilt = charge * d / (2 * eps_r)
charged, _ = solve_stack(p, d, decay, eps_e, eps_f=eps_r, charge=charge)
assert np.isclose((charged[-1] - charged[0]) / 2, tilt, rtol=2e-3)
assert np.isclose(charged.mean(), alt_num.mean(), rtol=1e-6)

# Electrode density of states proportional to 1 + slope*energy
slope = 1.0  # 1/eV


def nonlinear_drop(displacement, s):
    target = lam * displacement
    return brentq(lambda u: u * np.sqrt(1 + s * u / 3) - target, 0, 1.5)


def integrated_drop(displacement, s):
    """Integrate from the electrode bulk to the surface, without first integral."""
    def equation(x, y):
        return [y[1], (y[0] + s * y[0]**2 / 2) / decay**2]

    def surface(x, y):
        return y[1] - displacement / eps_e

    surface.terminal = True
    start = 1e-6
    result = solve_ivp(equation, (0, 40 * decay), [start, start / decay],
                       events=surface, rtol=1e-9, atol=1e-12)
    assert len(result.t_events[0]) == 1
    return result.y_events[0][0][0]


E_dos = brentq(lambda f: f * d + nonlinear_drop(p + f, slope)
               + nonlinear_drop(p + f, -slope), -0.1, 0)
drop_acc = nonlinear_drop(p + E_dos, slope)
drop_dep = nonlinear_drop(p + E_dos, -slope)
assert np.isclose(integrated_drop(p + E_dos, slope), drop_acc, rtol=1e-5)
assert np.isclose(integrated_drop(p + E_dos, -slope), drop_dep, rtol=1e-5)
assert drop_acc < lam * D < drop_dep
assert abs(E_dos / E - 1) < 0.2 * abs(drop_dep / (lam * D) - 1)

# Further rough sizes
pyro, heating = 200e-6, 30.0  # C/(m^2 K), K
E_hot = field_formula((P - pyro * heating) * NM / epsilon_0, d, lam)
barrier = 1.0  # eV


def kappa(x):
    height = barrier + E * (x - d / 2)
    return np.sqrt(2 * m_e * e * height) / hbar * NM


log_tunnel = -2 * quad(kappa, 0, d)[0] / np.log(10)
coercive, breakdown = 0.2, 2.0  # MV/cm
wall_energy = 0.010  # J/m^2
stripe = wall_energy * d / U
surface_density = sigma / (e * decay * NM) * 1e-6


def show(label, value, unit, fmt=".4f"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("Film thickness", d, "nm", ".1f")
show("Total polarisation", P, "C/m2", ".3f")
show("Effective screening length, each electrode", lam, "nm", ".3f")
show("Illustrative Thomas-Fermi decay length", decay, "nm", ".3f")
show("Illustrative electrode permittivity", eps_e, "(relative)", ".1f")
show("Unscreened field -P/eps0", -p * MV_CM, "MV/cm", ".2f")
show("Residual field, formula", E * MV_CM, "MV/cm", ".5f")
show("Residual field, formula", E / NM, "V/m", ".4e")
show("Residual field, numerical stack", E_num * MV_CM, "MV/cm", ".5f")
show("Residual/unscreened field", E / (-p), "", ".6f")
show("Approximation -2 lam P/(eps0 d)", E_approx * MV_CM, "MV/cm", ".5f")
show("Relative error of approximation", 100 * (E_approx / E - 1), "%", ".3f")
show("Field integral E*d across film", E * d, "V", ".4f")
show("Field integral in each electrode", lam * D, "V", ".4f")
show("Electrode charge per area", sigma, "C/m2", ".5f")
show("Interface capacitance", epsilon_0 / (lam * NM) * 100, "uF/cm2", ".2f")
show("Thin test: thickness", 1.0, "nm", ".1f")
show("Thin test: effective screening length", 0.15, "nm", ".2f")
show("Thin test: field, formula", thin_formula * MV_CM, "MV/cm", ".3f")
show("Thin test: field, numerical", thin.mean() * MV_CM, "MV/cm", ".3f")
show("Energy per area, formula", U * 1000, "mJ/m2", ".3f")
show("Energy per area, numerical", U_num * 1000, "mJ/m2", ".3f")
show("Rough film permittivity", eps_r, "(relative)", ".0f")
show("Alternative reading: field", E_alt * MV_CM, "MV/cm", ".5f")
show("Alternative reading: total polarisation", P_alt, "C/m2", ".5f")
show("Rough work-function potential offset", offset, "V", ".2f")
show("Field with this offset", E_offset * MV_CM, "MV/cm", ".5f")
show("Field with opposite offset",
     field_formula(p, d, lam, -offset) * MV_CM, "MV/cm", ".5f")
show("Rough fixed-charge density", density_cm3, "cm^-3", ".1e")
show("Fixed-charge field tilt in linear dielectric, plus/minus", tilt * MV_CM, "MV/cm", ".4f")
show("Rough density-of-states slope", slope, "1/eV", ".1f")
show("Accumulation drop with slope", drop_acc, "V", ".4f")
show("Depletion drop with slope", drop_dep, "V", ".4f")
show("Field with density-of-states slope", E_dos * MV_CM, "MV/cm", ".5f")
show("Model surface excess carrier density", surface_density, "cm^-3", ".2e")
show("Rough pyroelectric coefficient magnitude", pyro * 1e6, "uC/(m2 K)", ".0f")
show("Temperature rise", heating, "K", ".0f")
show("Field after temperature rise", E_hot * MV_CM, "MV/cm", ".5f")
show("Rough mean tunnel barrier", barrier, "eV", ".1f")
show("log10 of tunnelling probability", log_tunnel, "", ".1f")
show("Rough coercive field", coercive, "MV/cm", ".1f")
show("Residual/coercive field", abs(E) * MV_CM / coercive, "", ".2f")
show("Rough breakdown field", breakdown, "MV/cm", ".1f")
show("Residual/breakdown field", abs(E) * MV_CM / breakdown, "", ".2f")
show("Rough domain-wall energy", wall_energy * 1000, "mJ/m2", ".0f")
show("Stripe width where wall energy equals U", stripe, "nm", ".2f")
print("OK")
```

Running it gives:

```
Film thickness: 20.0 nm
Total polarisation: 0.250 C/m2
Effective screening length, each electrode: 0.010 nm
Illustrative Thomas-Fermi decay length: 0.050 nm
Illustrative electrode permittivity: 5.0 (relative)
Unscreened field -P/eps0: -282.35 MV/cm
Residual field, formula: -0.28207 MV/cm
Residual field, formula: -2.8207e+07 V/m
Residual field, numerical stack: -0.28206 MV/cm
Residual/unscreened field: 0.000999
Approximation -2 lam P/(eps0 d): -0.28235 MV/cm
Relative error of approximation: 0.100 %
Field integral E*d across film: -0.5641 V
Field integral in each electrode: 0.2821 V
Electrode charge per area: 0.24975 C/m2
Interface capacitance: 88.54 uF/cm2
Thin test: thickness: 1.0 nm
Thin test: effective screening length: 0.15 nm
Thin test: field, formula: -65.158 MV/cm
Thin test: field, numerical: -65.156 MV/cm
Energy per area, formula: 70.518 mJ/m2
Energy per area, numerical: 70.514 mJ/m2
Rough film permittivity: 100 (relative)
Alternative reading: field: -0.25668 MV/cm
Alternative reading: total polarisation: 0.22750 C/m2
Rough work-function potential offset: 0.10 V
Field with this offset: -0.33202 MV/cm
Field with opposite offset: -0.23212 MV/cm
Rough fixed-charge density: 1.0e+18 cm^-3
Fixed-charge field tilt in linear dielectric, plus/minus: 0.0181 MV/cm
Rough density-of-states slope: 1.0 1/eV
Accumulation drop with slope: 0.2702 V
Depletion drop with slope: 0.2972 V
Field with density-of-states slope: -0.28367 MV/cm
Model surface excess carrier density: 3.12e+22 cm^-3
Rough pyroelectric coefficient magnitude: 200 uC/(m2 K)
Temperature rise: 30 K
Field after temperature rise: -0.27530 MV/cm
Rough mean tunnel barrier: 1.0 eV
log10 of tunnelling probability: -88.7
Rough coercive field: 0.2 MV/cm
Residual/coercive field: 1.41
Rough breakdown field: 2.0 MV/cm
Residual/breakdown field: 0.14
Rough domain-wall energy: 10 mJ/m2
Stripe width where wall energy equals U: 2.84 nm
OK
```
